# Exact exchange and the orbital Zeeman response in g-shift calculations, part 2

We compute the g shift $\Delta g_{kl}=g_{kl}-g_e\delta_{kl}$ (field along $k$, spin along $l$) to first order in $1/mc^2$, counted by $\lambda$, from one real unrestricted determinant of total spin $S$. Units are Gaussian, with electron charge $-e$, $\boldsymbol\pi=\mathbf p+e\mathbf A/c$, $\mathbf A=\tfrac12\mathbf B\times\mathbf r_O$, $\mathbf r_O=\mathbf r-\mathbf O$, $\mathbf l=\mathbf r_O\times\mathbf p/\hbar$, $\beta_k=\mu_BB_k$ and $\alpha^2=E_h/mc^2=53.25$ ppm. With $E^{(l)}$ the energy for spin along $l$,

$$g_{kl}=\frac1S\,\frac{\partial E^{(l)}}{\partial\beta_k}\Big|_{0}.$$

The relativistic mass correction (RMC) is $-(2\mu_B/mc^2)\,T\,\mathbf s\cdot\mathbf B$, $T=p^2/2m$. The spin-orbit operator is

$$H_{SO}=\frac{\hbar}{2m^2c^2}\Big[\sum_i\mathbf s_i\cdot\nabla V_{ne}\times\boldsymbol\pi_i+\sum_{i\ne j}(\mathbf s_i+2\mathbf s_j)\cdot\nabla_iV_{ij}\times\boldsymbol\pi_i\Big],$$

with nuclear attraction $V_{ne}$ and $V_{ij}=e^2/r_{ij}$. In the pair sum, $\mathbf s_i$ is the spin-same-orbit and $2\mathbf s_j$ the spin-other-orbit part. Its $e\mathbf A/c$ part is the gauge correction (GC); its $\mathbf p$ part has expectation value $E_{SO}$ and, with the orbital Zeeman term, gives OZ/SO. Direct terms carry weight $s_\sigma+2s_{\sigma'}$, exchange terms $3s_\sigma$, $s_\sigma=\pm\frac12$.

Spin density matrices $P^\sigma$ give $P^s=P^\alpha-P^\beta$, densities $\rho_\sigma$, $\rho=\rho_\alpha+\rho_\beta$, $\rho_s=\rho_\alpha-\rho_\beta$, kinetic energy density $\tau_\sigma$ and current $\mathbf j_\sigma=(\hbar/m)\,{\rm Im}\sum_i\phi_i^*\nabla\phi_i$. Occupied orbitals $i,j$ mix with empty $a,b$ (energies $\varepsilon$) through $x+iu$. Without real zero modes $x=0$, and $P$ changes by $i(X-X^T)$ per unit $\beta$, $X=C_vuC_o^T$ ($C_o,C_v$: occupied, empty coefficients). Complex conjugation makes $\rho,\tau$ even and $\mathbf j$ odd in $B$. For functionals without current dependence,

$$\sum_{bj}M_{ai,bj}u_{bj}=w_{ai},\qquad M_{ai,bj}=(\varepsilon_a-\varepsilon_i)\delta_{ab}\delta_{ij}-c_xN_{ai,bj},\qquad N_{ai,bj}=(ab|ij)-(aj|bi),$$

$$\Delta g^{OZ/SO}_{kl}=\frac2S\sum_\sigma\sum_{ai}f^\sigma_{l,ai}\,u^\sigma_{k,ai}.$$

Here $w_{ai}=\langle a|(\mathbf r_O\times\nabla)_k|i\rangle$, $if^\sigma_{l,\mu\nu}=\partial E_{SO}/\partial P^\sigma_{\nu\mu}$, $(ab|ij)$ are repulsion integrals, and $N\ge0$. The exact-exchange fraction $c_x$ is 1 (UHF), 0.25 (PBE0), 0 (PBE, TPSS). The naive (uncoupled) scheme drops $N$. The example is LiF⁻, 1.60 Å, 6-31+G.

## A semilocal functional that is coupled

The uncoupling used only that the functional's arguments have no first-order change, so the word semilocal alone does not guarantee it. For an orbital $\sqrt\rho\,e^{i\theta}$, $\tau=(\hbar^2/2m)(|\nabla\sqrt\rho|^2+\rho|\nabla\theta|^2)$ and $\mathbf j=(\hbar/m)\rho\nabla\theta$, so Dobson's combination $\tilde\tau_\sigma=\tau_\sigma-m|\mathbf j_\sigma|^2/2\rho_\sigma$ removes the dependence on a common phase. A meta-GGA evaluated with $\tilde\tau$ gains, with $v_\tau=\partial e_{xc}/\partial\tau$ and $\mathbf j=\beta\mathbf j^1$, the second-order energy

$$\delta E=-\frac m2\beta^2\sum_\sigma\int v_{\tau\sigma}\frac{|\mathbf j^1_\sigma|^2}{\rho_\sigma}.$$

This is quadratic in $u$ and so adds a same-spin, nondiagonal term to $M$. To see its weight, note that the Zeeman energy at second order is $\beta^2{\rm tr}[-iW\,i(X-X^T)]=-2\beta^2u^Tw$, where $W$ is the matrix of $(\mathbf r_O\times\nabla)_k$ over basis functions; since stationarity gives $Mu=w$, the quadratic part of the energy is $\beta^2u^TMu$. For TPSS along its own response direction $u^TMu=17.26$ hartree⁻¹, and $\delta E/\beta^2=0.1138$ hartree⁻¹ both from the formula and from direct evaluation of the functional with $\tilde\tau$ in place of $\tau$. The current term is 0.7% of the quadratic form in this direction, but that figure does not measure its effect on $\Delta g$, which contracts $u$ with $f$ rather than $w$ and is a difference of $\alpha$ and $\beta$ parts. Adding the term to $M$ and solving again lowers the $\alpha$ and the $\beta$ part by 2 to 3% each, both toward more negative values, and so moves the TPSS OZ/SO sum by about $-28$ ppm, some 15%.

## The two terms that need no response

RMC is a real one-electron operator. With spin along $l$ its coefficient of $\beta_k$ is $-(2/mc^2)\delta_{kl}\sum_\sigma s_\sigma{\rm tr}(TP^\sigma)$, so

$$\Delta g^{RMC}_{kl}=-\frac{\delta_{kl}}{S\,mc^2}\,{\rm tr}(TP^s).$$

For GC the prefactor is $(\hbar/2m^2c^2)(e/2c)=\mu_B/2mc^2$, and $\nabla V\times(\mathbf B\times\mathbf r_O)=\mathbf B(\nabla V\cdot\mathbf r_O)-\mathbf r_O(\mathbf B\cdot\nabla V)$. Taking component $l$ and the coefficient of $B_k$,

$$\Delta g^{GC}_{kl}=\frac{\delta_{kl}\,{\rm tr}\,\Theta-\Theta_{kl}}{2S\,mc^2},\qquad\Theta_{ab}[V,n]=\int\partial_aV\;r_{O,b}\;n=-\int V\,(\delta_{ab}n+r_{O,b}\partial_an).$$

The second form, obtained by parts, needs only potentials and is the one put on the grid. The spin weights are those of $E_{SO}$. The direct weight gives $\sum(s_\sigma+2s_{\sigma'})\rho_\sigma(1)\rho_{\sigma'}(2)=\frac12\rho_s(1)\rho(2)+\rho(1)\rho_s(2)$, so with $V_H[n]$ the repulsion potential of a density $n$,

$$\Theta=\Theta[V_{ne},\tfrac12\rho_s]+\Theta[V_H[\rho],\tfrac12\rho_s]+\Theta[V_H[\rho_s],\rho]-3\sum_\sigma s_\sigma\sum_{ij\in\sigma}\Theta[V_H[\phi_j\phi_i],\phi_i\phi_j].$$

Hydrogen tests the one-electron factors against the Dirac equation, and lithium tests the grid evaluation of the two-electron term. In hydrogen $\langle T\rangle=E_h/2$ gives RMC $=-\alpha^2$. Also $\nabla V\cdot\mathbf r=e^2/r$ with mean $E_h$, so ${\rm tr}\,\Theta=E_h/2$, isotropy gives $\Theta_{zz}=\frac13{\rm tr}\,\Theta$, and GC $=+\alpha^2/3$. The program finds $-53.251+17.750=-35.501$ ppm. The Dirac ground state gives the independent value. In atomic units, with $c=1/\alpha$, take $\varphi=F(r)\,\eta$ and $\chi=iaF\,\boldsymbol\sigma\cdot\hat{\mathbf r}\,\eta$, where $F=r^{\gamma-1}e^{-r}$ and $\eta$ is the spin-up spinor. Using $\boldsymbol\sigma\cdot\mathbf p\,F=-iF'\boldsymbol\sigma\cdot\hat{\mathbf r}$ and $\boldsymbol\sigma\cdot\mathbf p\,(F\boldsymbol\sigma\cdot\hat{\mathbf r})=-i(F'+2F/r)$, the two radial equations, matched in powers of $r$, require $ca(1+\gamma)=1$, $\epsilon=-ca$, $a=c(1-\gamma)$ and $a(2c^2+\epsilon)=c$, all satisfied by $\gamma^2=1-\alpha^2$, $a=\alpha/(1+\gamma)$. The Zeeman energy density is $2\,{\rm Re}\,\varphi^\dagger\boldsymbol\sigma\cdot\mathbf A\chi=-2aF^2(\mathbf A\times\hat{\mathbf r})_z=aF^2Br\sin^2\theta$. The angular mean $\frac23$, the radial mean $(2\gamma+1)/2$ and the norm $1+a^2=2/(1+\gamma)$ give $\alpha(2\gamma+1)B/6$. Dividing by $\mu_BB/2=\alpha B/4$ gives the Breit result $g=\frac23(1+2\gamma)\approx2-\frac23\alpha^2$; quadrature of this spinor in the program gives $g-2=-35.501$ ppm. For the two-electron GC, the UHF lithium atom gives $-11.3589$ ppm from the by-parts grid form and the same value from radial fields obtained with Gauss's law. Both evaluations use the same prefactor and the same weights $s_i+2s_j$, so this checks the integration by parts and the exchange contraction, not the weights themselves.

## The origin

A common origin is the remaining weak point of the design. Moving it by $\mathbf d$ changes $\boldsymbol\pi$ to $\boldsymbol\pi-\hbar\mathbf a$ with the constant $\hbar\mathbf a=(e/2c)\mathbf B\times\mathbf d$. Multiplying every orbital by $e^{i\mathbf a\cdot\mathbf r}$ undoes this, because $(\mathbf p-\hbar\mathbf a)e^{i\mathbf a\cdot\mathbf r}=e^{i\mathbf a\cdot\mathbf r}\mathbf p$. The phase cancels in $\rho$ and in every pair density $\phi_i^*\phi_j$, so Coulomb, exact exchange and any functional of $\rho,\nabla\rho$ are unchanged, and so is the expectation value of every operator written with $\boldsymbol\pi$. In a complete basis $\Delta g$ is then independent of $\mathbf O$: RMC does not contain it, and the shifts of GC and OZ/SO, both linear in $\mathbf d$, cancel. A functional of the plain $\tau$ is changed by the phase and keeps an origin dependence even in that limit. In a finite basis the cancellation needs the functions $\mathbf r\phi_i$ to be representable.

The program tests the cancellation, and with it the relative sign and index order of the two terms, on H₂⁺ at 2.0 bohr with 126 basis functions. The spin-orbit potential is taken from one nucleus only, so that $\langle\nabla V\rangle\neq0$ and the shifts do not vanish separately. For $\mathbf d=(0.7,0.3,0.5)$ bohr the $xx$ shifts are $-3.332$ and $+3.327$ ppm, the $zx$ shifts $+4.664$ and $-4.658$ ppm, and the largest residue is $1.3\times10^{-3}$ of the largest shift.

In LiF⁻ with 6-31+G the cancellation largely fails. For PBE0, moving the origin from Li to F changes the perpendicular GC by $11.65-(-23.63)=+35.28$ ppm and OZ/SO by $-242.78-(-235.26)=-7.52$ ppm, so only about a fifth is compensated and the total moves from $-266.46$ to $-238.70$ ppm. PBE0 contains no $\tau$, and the two-electron part of the grid term is asserted against analytic integrals to about 0.1 ppm per bohr of displacement, which points to the basis; the absence of d functions, needed for $\mathbf r$ times the fluorine p orbitals, accounts for most of it. With 6-31+G* the two shifts are $+34.2$ and $-23.7$ ppm and with aug-cc-pVDZ $+34.6$ and $-24.9$ ppm, so about 70% is compensated and some 10 ppm of origin dependence remains. Field-dependent London orbitals build the phase into the basis. They change the right-hand side $w$ and add explicit field derivatives of the integrals, but the conjugation argument still makes the real-space $\rho$ even in $B$, so the matrix $M$ and the statement about coupling stay as derived.

## The scheme

1. Converge the real unrestricted solution, on a radial grid that extends past the most diffuse basis function.
2. Form $w^\sigma_k$ for the three field directions and $f^\sigma_l$ for the three spin directions.
3. If $c_x=0$ and the functional has no current dependence, divide: $u=w/(\varepsilon_a-\varepsilon_i)$. Otherwise solve $Mu=w$ separately for each spin.
4. Contract $u$ with $f$, and add RMC and GC from the unperturbed density matrices.

In a small basis $M$ is built and inverted, as in the program. In a large one it is applied without being stored: form $X-X^T$, build its exchange matrix, and transform back; no Coulomb build is required, and no exchange-correlation kernel either unless the functional depends on the current. With $D$ the diagonal of energy differences, the iteration $u\leftarrow D^{-1}(w+c_xNu)$ converges when all eigenvalues of $c_xD^{-1/2}ND^{-1/2}$ lie within the unit circle. They are nonnegative because $N\ge0$, and below one exactly when $M=D-c_xN$ is positive definite. Convergence is thus equivalent to stability of the real solution against complex rotations, and its first step is the naive scheme. Since $M$ is symmetric and positive in that case, conjugate gradients also apply.

The scheme fails when $M$ has a zero or negative eigenvalue in a direction that $w$ reaches. An orbitally degenerate state such as the ²P chlorine atom lies outside the assumptions from the start. The spatial rotation of its open shell, $e^{-i\theta l_k}=e^{-\theta(\mathbf r_O\times\nabla)_k}$ with the origin at the nucleus, is a real operator, so it is an exact zero mode of the equation for the real part $x$ and not, in general, of $M$. In UHF $M$ is nevertheless almost singular along the same direction. With $p_x,p_y$ occupied, $p_z$ empty and a common radial function, $\varepsilon_z-\varepsilon_x=(zz|xx)-(zx|zx)$, so the diagonal element of $M$ vanishes, and only orbital relaxation leaves a small eigenvalue, $6\times10^{-4}$ hartree in 6-31G. The conclusion $x=0$ no longer follows, and the orbital moment of the degenerate level appears at zeroth order in spin-orbit coupling, which an expansion about one real determinant does not describe. Near degeneracy, or for elements heavy enough that the spin-orbit matrix elements approach the eigenvalues of $M$, first order in $\lambda$ is insufficient.

## Assembly for LiF⁻

Neutral LiF is closed shell; the anion has 7 $\alpha$ and 6 $\beta$ electrons, with the unpaired one in a $\sigma$ orbital. The origin is the centre of nuclear charge, 1.20 Å from Li. With the origin on the axis, $l_z$ maps the occupied space of each spin ($\sigma$ orbitals and complete $\pi$ pairs) onto itself, so $w_{z,ai}=0$ and the parallel OZ/SO term vanishes, which the program asserts. For PBE0, in ppm,

$$\Delta g_\perp=-7.57+38.95-36.12+(-391.11+150.21)=-245.64,$$

$$\Delta g_\parallel=-7.57+21.10-20.13=-6.6,$$

where the terms are RMC, one-electron GC, two-electron GC and the one- and two-electron parts of OZ/SO. With $g_e=2.00231930$ this gives $g_\perp=2.002074$ and $g_\parallel=2.002313$. At 9.5 GHz the resonance field $h\nu/g\mu_B$ is 3389.836 G for a free electron, 3390.252 G (339.0252 mT) perpendicular and 3389.848 G (338.9848 mT) parallel, an anisotropy of 0.404 G. The naive response would replace $-240.90$ by $-134.44$ and give $\Delta g_\perp=-139.18$ ppm, an error of 106.46 ppm or 43% of the coupled total. The origin consistency is visible in the numbers: 1.20 Å is three quarters of the bond, and $-266.46+0.75\times27.76=-245.64$.

At the centre of nuclear charge the one- and two-electron GC terms nearly cancel. For the perpendicular component this depends on the origin, since their sum is $-23.63$ ppm at Li and $+11.65$ ppm at F; almost all of that change lies in the spin-other-orbit part, which is close to zero at the charge centre, while the one-electron and spin-same-orbit parts cancel to 2 or 3 ppm at all three origins. The unpaired electron's interaction with itself drops out, since the direct weight $s+2s$ equals the exchange weight $3s$. What remains in the spin-same-orbit part is the field of 12 units of nuclear charge and of the 12 other electrons, which cancel at large distance. That a diffuse spin density living mostly in this screened region accounts for the observed near cancellation is a plausible reading, not a tested one.

The totals for $\Delta g_\perp$ are $-182$ (UHF), $-246$ (PBE0), $-304$ (PBE) and $-198$ ppm (TPSS). PBE and TPSS have almost the same lowest gap, 0.0265 and 0.0264 hartree, yet their OZ/SO terms are $-300$ and $-190$ ppm; most of the difference lies in the $\alpha$ part ($-738$ against $-649$ ppm), and the lowest gap alone evidently does not fix the shift. Two features limit what these numbers say about the real anion. The singly occupied orbital has positive energy in PBE, TPSS and PBE0 (0.0352, 0.0376 and 0.0210 hartree), so it is held near the molecule by the finite basis and would change with further diffuse functions. And the 28 ppm spread over origins along the bond, 11% of the PBE0 total, means that the digits above document the arithmetic of the scheme, while the four methods in this one basis span a perpendicular shift of roughly $-180$ to $-300$ ppm and give a parallel shift of magnitude below 10 ppm; the basis error is larger than the origin spread. With the same origin, going from 6-31+G to 6-31+G* to aug-cc-pVDZ moves the perpendicular OZ/SO term from $-179$ to $-154$ to $-150$ ppm in UHF and from $-241$ to $-210$ to $-194$ ppm in PBE0, and aug-cc-pVDZ moves PBE from $-300$ to $-240$ ppm. These shifts of 30 to 60 ppm (17 to 20%) are not shown to be converged, and for PBE0 this term alone changes the perpendicular resonance field by about 0.08 G. The contrast between coupled and uncoupled response persists: in aug-cc-pVDZ the plain sum gives $-25$ ppm for UHF and $-102$ ppm for PBE0.

## Calculated quantities

```
alpha^2 = E_h/(m c^2) = 53.2514 ppm; g_e = 2.00231930; mu_B = 9.274010e-21 erg/G
LiF-: R = 1.60 angstrom, 6-31+G, 26 AOs, (Na,Nb) = (7, 6)
working grid: 19054 points, UHF electrons on grid = 12.99992
origin (nuclear charge centre) = 1.2000 angstrom from Li
finite field mu_B B = 1.5e-04 hartree, B = 7.0516e+05 G
[HF] cx = 1.00, <S^2> = 0.7501, e(SOMO) = -0.0145, e(LUMO a) = 0.0877 hartree
  lowest response eigenvalue 0.0302 hartree; P1 vs finite field: CP 1.5e-05, uncoupled 7.4e-01
  RMC -5.21; GC1e perp 36.47 par 19.59; GC2e perp -33.98 par -18.71 ppm
  OZ/SO perp: 1e -295.21, 2e 115.77; alpha -422.40, beta 242.96 ppm
  OZ/SO perp: CP -179.44, finite field -179.44, uncoupled -35.44 ppm
  total dg perp -182.16, par -4.33 ppm; g perp 2.002137, par 2.002315
[PBE] cx = 0.00, <S^2> = 0.7502, e(SOMO) = 0.0352, e(LUMO a) = 0.0617 hartree
  lowest response eigenvalue 0.0265 hartree; P1 vs finite field: CP 2.4e-05, uncoupled 2.4e-05
  RMC -7.21; GC1e perp 38.85 par 21.02; GC2e perp -36.03 par -20.21 ppm
  OZ/SO perp: 1e -481.27, 2e 181.31; alpha -737.88, beta 437.92 ppm
  OZ/SO perp: CP -299.96, finite field -299.96, uncoupled -299.96 ppm
  total dg perp -304.36, par -6.40 ppm; g perp 2.002015, par 2.002313
[TPSS] cx = 0.00, <S^2> = 0.7501, e(SOMO) = 0.0376, e(LUMO a) = 0.0640 hartree
  lowest response eigenvalue 0.0264 hartree; P1 vs finite field: CP 2.6e-05, uncoupled 2.6e-05
  RMC -10.55; GC1e perp 40.21 par 22.48; GC2e perp -37.28 par -21.21 ppm
  OZ/SO perp: 1e -313.94, 2e 123.99; alpha -648.73, beta 458.79 ppm
  OZ/SO perp: CP -189.94, finite field -189.94, uncoupled -189.94 ppm
  total dg perp -197.56, par -9.28 ppm; g perp 2.002122, par 2.002310
[PBE0] cx = 0.25, <S^2> = 0.7501, e(SOMO) = 0.0210, e(LUMO a) = 0.0684 hartree
  lowest response eigenvalue 0.0289 hartree; P1 vs finite field: CP 1.8e-05, uncoupled 4.2e-01
  RMC -7.57; GC1e perp 38.95 par 21.10; GC2e perp -36.12 par -20.13 ppm
  OZ/SO perp: 1e -391.11, 2e 150.21; alpha -613.08, beta 372.18 ppm
  OZ/SO perp: CP -240.90, finite field -240.90, uncoupled -134.44 ppm
  total dg perp -245.64, par -6.61 ppm; g perp 2.002074, par 2.002313
UHF growth on doubling B: rho 4.000, tau 4.000, current 2.000
UHF alpha: max|J[P1]| = 1.1e-16, max|K[P1]| = 1.2139 (per unit mu_B B)
field on alpha only: max|Im Pa| = 1.62e-03, max|Im Pb| = 4.9e-19
UHF with spin-orbit on, B = 0: <l_x>/S = -179.44 ppm
TPSS current term/beta^2: direct 0.1138, kernel 0.1138; sum de u^2 = 17.2619 1/hartree
PBE0 origin at Li: GC perp -23.63, OZ/SO perp -235.26, total perp -266.46 ppm
PBE0 origin at F: GC perp 11.65, OZ/SO perp -242.78, total perp -238.70 ppm
nu = 9.5 GHz: B(free) = 3389.836 G = 338.9836 mT
PBE0: B perp = 3390.252 G = 339.0252 mT, B par = 3389.848 G = 338.9848 mT
H atom: RMC -53.251, GC 17.750, sum -35.501, Dirac g-2 -35.501 ppm
Li atom UHF GC2e: grid -11.3589, radial Gauss law -11.3589 ppm
H2+ R = 2.0 bohr, origin shift [0.7 0.3 0.5] bohr, 126 AOs
  xx: dGC -3.332, dOZ/SO 3.327; zx: dGC 4.664, dOZ/SO -4.658 ppm
  largest residue / largest shift = 1.3e-03
```
